# Capacitance of Conductors in an Aligned Uniaxial Dielectric by Coordinate Stretching: a program that tests the result

```python
"""Capacitance of long conductors in an aligned anisotropic dielectric.

Result under test: with relative permittivities eps_x, eps_z along the axes
of the cross-section, the capacitance matrix per length equals that of an
isotropic medium eps_g = sqrt(eps_x*eps_z) after z is multiplied by
s = sqrt(eps_x/eps_z), for conductors and ground planes alike.
Horizontal layers may each have their own stretch, with x left unchanged.
Lengths are in um and capacitances per length in aF/um.
A rectangle is (x_left, x_right, z_bottom, z_top).
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

EPS0 = constants.epsilon_0 * 1e12  # F/m converted to aF/um


def fem_matrix(lines, half_width, plane_gap, h, tensor):
    """Bilinear finite elements; grounded planes at z=0 and z=plane_gap.
    tensor(x, z) returns eps_xx, eps_zz, eps_xz at the cell centres."""
    nx, nz = round(2 * half_width / h), round(plane_gap / h)
    x = -half_width + h * np.arange(nx + 1)
    z = h * np.arange(nz + 1)
    X, Z = [a.ravel() for a in np.meshgrid(x, z)]
    xc, zc = [a.ravel() for a in np.meshgrid(x[:-1] + h / 2, z[:-1] + h / 2)]
    exx, ezz, exz = [np.broadcast_to(np.asarray(a, float), xc.shape)
                     for a in tensor(xc, zc)]
    stiff = np.array([[1.0, -1.0], [-1.0, 1.0]])
    mass = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    mixed = np.array([[-0.5, -0.5], [0.5, 0.5]])
    cross = np.kron(mixed.T, mixed)
    cross = cross + cross.T
    local = (exx[:, None, None] * np.kron(mass, stiff)
             + ezz[:, None, None] * np.kron(stiff, mass)
             + exz[:, None, None] * cross)
    first = (np.arange(nz)[:, None] * (nx + 1) + np.arange(nx)).ravel()
    nodes = first[:, None] + np.array([0, 1, nx + 1, nx + 2])
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    K = coo_matrix((local.ravel(), (rows, cols)),
                   shape=(X.size, X.size)).tocsr()
    tol = 1e-9
    potential = np.zeros((X.size, len(lines)))
    for j, (x0, x1, z0, z1) in enumerate(lines):
        inside = ((X > x0 - tol) & (X < x1 + tol)
                  & (Z > z0 - tol) & (Z < z1 + tol))
        potential[inside, j] = 1.0
    fixed = (Z < tol) | (Z > plane_gap - tol) | potential.any(axis=1)
    free = np.flatnonzero(~fixed)
    rhs = -(K @ potential)[free]
    solver = splu(K[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    potential[free] = solver.solve(rhs)
    return EPS0 * potential.T @ (K @ potential)


def fem_extrapolated(lines, half_width, plane_gap, tensor):
    """Right-angled conductor corners give an energy error of order h^(4/3)."""
    coarse = fem_matrix(lines, half_width, plane_gap, 1 / 8, tensor)
    fine = fem_matrix(lines, half_width, plane_gap, 1 / 16, tensor)
    return fine + (fine - coarse) / (2 ** (4 / 3) - 1)


def bem_matrix(lines, plane_gap, eps_iso, n=48):
    """Surface charges in an isotropic medium between two grounded planes."""
    cuts = (1 - np.cos(np.pi * np.arange(n + 1) / n)) / 2
    mid, half = (cuts[1:] + cuts[:-1]) / 2, np.diff(cuts) / 2
    xs, zs, halves, flat, owner = [], [], [], [], []
    for j, (x0, x1, z0, z1) in enumerate(lines):
        for level in (z0, z1):
            xs.append(x0 + (x1 - x0) * mid)
            zs.append(np.full(n, level))
            halves.append((x1 - x0) * half)
            flat.append(np.ones(n, bool))
        for side in (x0, x1):
            xs.append(np.full(n, side))
            zs.append(z0 + (z1 - z0) * mid)
            halves.append((z1 - z0) * half)
            flat.append(np.zeros(n, bool))
        owner += [j] * (4 * n)
    x, z, a, flat = [np.concatenate(q) for q in (xs, zs, halves, flat)]
    dx, dz = x[:, None] - x, z[:, None] - z
    along = np.where(flat, dx, dz)
    away = np.abs(np.where(flat, dz, dx))

    def log_primitive(p):
        return (p * np.log(p * p + away ** 2) - 2 * p
                + 2 * away * np.arctan2(p, away))

    log_integral = log_primitive(along + a) - log_primitive(along - a)
    k = np.pi / (2 * plane_gap)
    near = np.sinh(k * dx) ** 2 + np.sin(k * dz) ** 2
    image = np.sinh(k * dx) ** 2 + np.sin(k * (z[:, None] + z)) ** 2
    ratio = near / (dx ** 2 + dz ** 2 + np.eye(x.size))
    np.fill_diagonal(ratio, k * k)
    influence = 2 * a * (np.log(image) - np.log(ratio)) - log_integral
    influence /= 4 * np.pi * EPS0 * eps_iso
    member = np.eye(len(lines))[owner]
    density = np.linalg.solve(influence, member)
    return member.T @ (2 * a[:, None] * density)


def stretched_matrix(lines, plane_gap, ex, ez, n=48):
    s = np.sqrt(ex / ez)
    new_lines = [(x0, x1, s * z0, s * z1) for x0, x1, z0, z1 in lines]
    return bem_matrix(new_lines, s * plane_gap, np.sqrt(ex * ez), n)


def centre_values(matrix):
    """Total, coupling to one neighbour, and ground part of the middle line."""
    return matrix[1, 1], -matrix[1, 0], matrix[1].sum()


# Rough typical permittivities of a rigid-rod polyimide film; chosen geometry.
eps_x, eps_z = 3.6, 2.8
width, thickness, spacing, clearance = 2.0, 3.0, 2.0, 3.0
pitch, plane_gap = width + spacing, thickness + 2 * clearance
lines = [(c - width / 2, c + width / 2, clearance, clearance + thickness)
         for c in (-pitch, 0.0, pitch)]
s, eps_g = np.sqrt(eps_x / eps_z), np.sqrt(eps_x * eps_z)


# Closed solution: flux is measured in the physical, unstretched plane.
def phi(x, z):
    return -0.5 * np.log(x * x + s * s * z * z)


def flux(xc, zc, radius, start, stop):
    step = 1e-5

    def integrand(angle):
        nx, nz = np.cos(angle), np.sin(angle)
        x, z = xc + radius * nx, zc + radius * nz
        gx = (phi(x + step, z) - phi(x - step, z)) / (2 * step)
        gz = (phi(x, z + step) - phi(x, z - step)) / (2 * step)
        return -(eps_x * gx * nx + eps_z * gz * nz) * radius

    return quad(integrand, start, stop, epsabs=1e-8, epsrel=1e-8)[0]


flux_a = flux(0.3, -0.2, 1.5, 0, 2 * np.pi)
flux_b = flux(-0.5, 0.7, 2.5, 0, 2 * np.pi)
assert abs(flux_a / (2 * np.pi * eps_g) - 1) < 1e-6
assert abs(flux_b / (2 * np.pi * eps_g) - 1) < 1e-6
arc_flux = flux(0.0, 0.0, 2.0, 0.0, 0.7)
assert abs(arc_flux / (eps_g * np.arctan(s * np.tan(0.7))) - 1) < 1e-6
r_in, r_out = 1.0, 3.0
drop_x = phi(r_in, 0) - phi(r_out, 0)
drop_z = phi(0, r_in / s) - phi(0, r_out / s)
assert abs(drop_x - drop_z) < 1e-12
c_ellipse = EPS0 * flux_a / drop_x
c_ellipse_formula = 2 * np.pi * EPS0 * eps_g / np.log(r_out / r_in)
assert abs(c_ellipse / c_ellipse_formula - 1) < 1e-6

# Three lines: physical anisotropic solve against stretched isotropic solve.
direct = fem_extrapolated(lines, 23.0, plane_gap,
                          lambda x, z: (eps_x, eps_z, 0.0))
mapped = stretched_matrix(lines, plane_gap, eps_x, eps_z)
mapped_coarse = stretched_matrix(lines, plane_gap, eps_x, eps_z, 24)
# The tolerance covers the remaining corner error of both discretizations.
difference = np.max(np.abs(direct - mapped)) / mapped[1, 1]
panel_change = np.max(np.abs(mapped - mapped_coarse)) / mapped[1, 1]
assert difference < 2e-3
assert panel_change < 2e-3

total, coupling, ground = centre_values(mapped)
no_stretch = centre_values(bem_matrix(lines, plane_gap, eps_g))
only_z = centre_values(bem_matrix(lines, plane_gap, eps_z))
only_x = centre_values(bem_matrix(lines, plane_gap, eps_x))
assert no_stretch[1] < coupling and no_stretch[2] > ground
assert only_z[0] < total < only_x[0]

# A line crossing a horizontal interface; the two square grids do not match.
lower_x, lower_z, upper = 4.5, 2.0, 3.9
layer_direct = fem_extrapolated(
    [(-1, 1, 3, 5)], 10.0, 8.0,
    lambda x, z: (np.where(z < 4, lower_x, upper),
                  np.where(z < 4, lower_z, upper), 0.0))[0, 0]
s_low = np.sqrt(lower_x / lower_z)
interface = 4 * s_low


def layer_isotropic(x, z):
    value = np.where(z < interface, np.sqrt(lower_x * lower_z), upper)
    return value, value, 0.0


layer_mapped = fem_extrapolated([(-1, 1, 3 * s_low, interface + 1)], 10.0,
                                interface + 4, layer_isotropic)[0, 0]
assert abs(layer_direct / layer_mapped - 1) < 2e-3


# Sizes of neglected effects for this geometry.
def tilted(degrees):
    c, q = np.cos(np.radians(degrees)), np.sin(np.radians(degrees))
    return lambda x, z: (eps_x * c * c + eps_z * q * q,
                         eps_x * q * q + eps_z * c * c,
                         (eps_x - eps_z) * q * c)


def gap_material(gap_x, gap_z):
    def tensor(x, z):
        gap = ((np.abs(x) > width / 2) & (np.abs(x) < width / 2 + spacing)
               & (z > clearance) & (z < clearance + thickness))
        return np.where(gap, gap_x, eps_x), np.where(gap, gap_z, eps_z), 0.0
    return tensor


def coarse_values(tensor):
    return np.array(centre_values(
        fem_matrix(lines, 23.0, plane_gap, 1 / 8, tensor)))


def percent(new, old):
    return 100 * (np.asarray(new) / np.asarray(old) - 1)


base = coarse_values(tilted(0))
tilt5 = percent(coarse_values(tilted(5)), base)
tilt10 = percent(coarse_values(tilted(10)), base)
assert 3.7 < tilt10[0] / tilt5[0] < 4.2  # even in tilt, hence quadratic
eps_mean = (2 * eps_x + eps_z) / 3
random_gap = percent(coarse_values(gap_material(eps_mean, eps_mean)), base)
turned_gap = percent(coarse_values(gap_material(eps_z, eps_x)), base)
moisture_rise = 0.3
reference = (total, coupling, ground)
wet = percent(centre_values(stretched_matrix(
    lines, plane_gap, eps_x + moisture_rise, eps_z + moisture_rise)), reference)
width_error = 0.2
wide_lines = [(a - width_error / 2, b + width_error / 2, c, d)
              for a, b, c, d in lines]
wide = percent(centre_values(stretched_matrix(
    wide_lines, plane_gap, eps_x, eps_z)), reference)
temperature_slope, temperature_rise = -4e-4, 60.0
factor = 1 + temperature_slope * temperature_rise
hot = percent(centre_values(stretched_matrix(
    lines, plane_gap, factor * eps_x, factor * eps_z)), reference)
line_length, frequency, voltage = 1000.0, 10e9, 1.8
wavelength = constants.c / frequency / np.sqrt(eps_x) * 1e6
gap_field = voltage / (spacing * 1e-4) / 1e6

print(f"eps_x (rough, in plane) = {eps_x:.2f}")
print(f"eps_z (rough, out of plane) = {eps_z:.2f}")
print(f"line width, thickness = {width:.1f}, {thickness:.1f} um")
print(f"spacing, clearance to each plane = {spacing:.1f}, {clearance:.1f} um")
print(f"distance between planes = {plane_gap:.1f} um")
print(f"vacuum permittivity = {EPS0:.4f} aF/um")
print(f"stretch s = {s:.4f}; eps_g = {eps_g:.4f}")
print(f"stretched thickness = {s * thickness:.3f} um")
print(f"stretched clearance = {s * clearance:.3f} um")
print(f"stretched plane distance = {s * plane_gap:.3f} um")
print(f"ellipses: x semi-axes = {r_in:.1f}, {r_out:.1f} um")
print(f"ellipses: z semi-axes = {r_in / s:.4f}, {r_out / s:.4f} um")
print(f"ellipses: C from physical flux = {c_ellipse:.3f} aF/um")
print(f"ellipses: C from formula = {c_ellipse_formula:.3f} aF/um")
print(f"one sidewall pair, no fringe = "
      f"{EPS0 * eps_x * thickness / spacing:.2f} aF/um")
print(f"one line-plane pair, no fringe = "
      f"{EPS0 * eps_z * width / clearance:.2f} aF/um")
print("centre line: total, coupling to one neighbour, ground (aF/um)")
for label, values in (("stretched isotropic", reference),
                      ("direct anisotropic", centre_values(direct)),
                      ("eps_g without stretch", no_stretch),
                      ("eps_z everywhere", only_z),
                      ("eps_x everywhere", only_x)):
    print(f"{label}: " + ", ".join(f"{v:.2f}" for v in values))
print(f"total, converted = {total * 0.01:.4f} pF/cm")
print(f"largest matrix difference / total = {100 * difference:.4f} %")
print(f"change from 24 to 48 panels per side = {100 * panel_change:.4f} %")
print("shortcut errors: total, coupling, ground (%)")
for label, values in (("eps_g without stretch", no_stretch),
                      ("eps_z everywhere", only_z)):
    print(f"{label}: " + ", ".join(f"{v:+.2f}"
                                  for v in percent(values, reference)))
print(f"layer test: lower eps_x, eps_z = {lower_x:.1f}, {lower_z:.1f}")
print(f"layer test: upper eps = {upper:.1f}; lower stretch = {s_low:.2f}")
print(f"layer test: direct C = {layer_direct:.3f} aF/um")
print(f"layer test: stretched C = {layer_mapped:.3f} aF/um")
print("neglected effects: change of total, coupling, ground (%)")
for label, values in (("axis tilt 5 deg", tilt5),
                      ("axis tilt 10 deg", tilt10),
                      (f"random chains in gaps, eps {eps_mean:.3f}", random_gap),
                      ("chains along sidewalls in gaps", turned_gap),
                      (f"moisture, both eps +{moisture_rise:.1f}", wet),
                      (f"lines wider by {width_error:.1f} um", wide),
                      (f"heating by {temperature_rise:.0f} K", hot)):
    print(f"{label}: " + ", ".join(f"{v:+.2f}" for v in values))
print(f"assumed temperature slope of eps = {temperature_slope:.1e} 1/K")
print(f"line length = {line_length:.0f} um")
print(f"end-effect scale, plane distance/length = "
      f"{100 * plane_gap / line_length:.2f} %")
print(f"wavelength at {frequency / 1e9:.0f} GHz = {wavelength:.0f} um")
print(f"plane distance/wavelength = {plane_gap / wavelength:.2e}")
print(f"mean gap field at {voltage:.1f} V = {gap_field:.4f} MV/cm")
print("all assertions hold")
```

Printed output:

```
eps_x (rough, in plane) = 3.60
eps_z (rough, out of plane) = 2.80
line width, thickness = 2.0, 3.0 um
spacing, clearance to each plane = 2.0, 3.0 um
distance between planes = 9.0 um
vacuum permittivity = 8.8542 aF/um
stretch s = 1.1339; eps_g = 3.1749
stretched thickness = 3.402 um
stretched clearance = 3.402 um
stretched plane distance = 10.205 um
ellipses: x semi-axes = 1.0, 3.0 um
ellipses: z semi-axes = 0.8819, 2.6458 um
ellipses: C from physical flux = 160.773 aF/um
ellipses: C from formula = 160.773 aF/um
one sidewall pair, no fringe = 47.81 aF/um
one line-plane pair, no fringe = 16.53 aF/um
centre line: total, coupling to one neighbour, ground (aF/um)
stretched isotropic: 187.65, 62.02, 63.60
direct anisotropic: 187.65, 62.03, 63.60
eps_g without stretch: 180.46, 54.54, 71.38
eps_z everywhere: 159.15, 48.10, 62.95
eps_x everywhere: 204.62, 61.84, 80.94
total, converted = 1.8765 pF/cm
largest matrix difference / total = 0.0024 %
change from 24 to 48 panels per side = 0.0062 %
shortcut errors: total, coupling, ground (%)
eps_g without stretch: -3.83, -12.07, +12.23
eps_z everywhere: -15.19, -22.45, -1.02
layer test: lower eps_x, eps_z = 4.5, 2.0
layer test: upper eps = 3.9; lower stretch = 1.50
layer test: direct C = 125.774 aF/um
layer test: stretched C = 125.774 aF/um
neglected effects: change of total, coupling, ground (%)
axis tilt 5 deg: -0.06, -0.19, +0.20
axis tilt 10 deg: -0.22, -0.74, +0.79
random chains in gaps, eps 3.333: -3.72, -5.69, +0.12
chains along sidewalls in gaps: -11.31, -17.07, -0.06
moisture, both eps +0.3: +9.10, +8.33, +10.61
lines wider by 0.2 um: +8.00, +11.66, +0.87
heating by 60 K: -2.40, -2.40, -2.40
assumed temperature slope of eps = -4.0e-04 1/K
line length = 1000 um
end-effect scale, plane distance/length = 0.90 %
wavelength at 10 GHz = 15800 um
plane distance/wavelength = 5.70e-04
mean gap field at 1.8 V = 0.0090 MV/cm
all assertions hold
```
